# Electron counting on the As-terminated GaAs(001) 2x4 surface: verification in Python

```python
"""Electron counting on As-terminated GaAs(001), cell 2xN with D As dimers.

Result under test: available - required electrons = 3N - 4D per cell, so
N=4, D=3 fills all bonds and As lone pairs and leaves Ga dangling bonds empty.
Symbols: N = cell length in surface lattice units, D = number of top dimers,
x = dimer direction, y = back-bond direction, z = outward normal.
The count uses bonds found from atomic distances. A separate sp3 tight-binding
slab tests whether the true electron number ends at an energy gap.
Lengths are in nm and energies in eV. Tight-binding energies are round model
parameters. Pseudo-hydrogen (H, 5/4 electron) closes the lower Ga face.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

LATTICE = 0.565
DIMER_LENGTH = 0.25
SURFACE_STEP = LATTICE / np.sqrt(2)
LAYER_STEP = LATTICE / 4
BOND_CUTOFF = 0.27
VALENCE = {"As": 5.0, "Ga": 3.0, "H": 1.25}
ONSITE = {"As": [-8.0, 1.0, 1.0, 1.0],
          "Ga": [-3.0, 4.0, 4.0, 4.0], "H": [-1.2]}
V_SS, V_SP, V_PP_SIGMA, V_PP_PI = -1.6, 1.8, 3.0, -0.7
H_S, H_P = -2.4, 3.5


def build_slab(n_rows, dimer_rows, third_layer_dimer=False):
    """Return species, layer numbers, positions and cell lengths."""
    offsets = [(0, 0), (0, .5), (.5, .5), (.5, 1), (1, 1), (1, 1.5)]
    inward = (SURFACE_STEP - DIMER_LENGTH) / 2
    drop = np.sqrt(LAYER_STEP**2 - inward**2) - LAYER_STEP
    species, layers, positions = [], [], []
    for layer, (off_x, off_y) in enumerate(offsets):
        for column in range(2):
            for row in range(n_rows):
                if layer == 0 and row not in dimer_rows:
                    continue
                if third_layer_dimer and layer == 1 and row == 2:
                    continue
                point = np.array([(column + off_x) * SURFACE_STEP,
                                  (row + off_y) * SURFACE_STEP,
                                  -layer * LAYER_STEP])
                dimerized = layer == 0 or (
                    third_layer_dimer and layer == 2 and row == 2)
                if dimerized:
                    point[0] += inward if column == 0 else -inward
                    point[2] += drop
                species.append("As" if layer % 2 == 0 else "Ga")
                layers.append(layer)
                positions.append(point)
                if layer == 5:
                    for side in (-1, 1):
                        bond = np.array([side * SURFACE_STEP / 2, 0,
                                         -LAYER_STEP])
                        species.append("H")
                        layers.append(6)
                        positions.append(point + 0.6 * bond)
    lengths = np.array([2 * SURFACE_STEP, n_rows * SURFACE_STEP])
    return species, layers, np.array(positions), lengths


def find_bonds(slab):
    """Return directed bonds: atom, neighbour, cell shift, unit vector."""
    species, _, positions, lengths = slab
    bonds = []
    for mx in (-1, 0, 1):
        for my in (-1, 0, 1):
            shift = np.array([mx * lengths[0], my * lengths[1], 0])
            vectors = positions[None, :, :] + shift - positions[:, None, :]
            distances = np.linalg.norm(vectors, axis=2)
            pairs = np.argwhere((distances > 0.01) &
                                (distances < BOND_CUTOFF))
            for i, j in pairs:
                if species[i] == "H" and species[j] == "H":
                    continue
                bonds.append((i, j, (mx, my),
                              vectors[i, j] / distances[i, j]))
    return bonds


def count_electrons(slab, bonds):
    """Count available and required electrons from the bond network."""
    species = slab[0]
    coordination = np.bincount([b[0] for b in bonds],
                               minlength=len(species))
    for kind, number in zip(species, coordination):
        assert number == 1 if kind == "H" else number <= 4
    available = sum(VALENCE[kind] for kind in species)
    dangling = {kind: sum(4 - number for s, number in
                          zip(species, coordination) if s == kind)
                for kind in ("As", "Ga")}
    required = len(bonds) + 2 * dangling["As"]
    return available, required, dangling, coordination


def hopping(kind_i, kind_j, unit):
    """Two-centre hopping block; unit points from atom i to atom j."""
    if kind_j == "H":
        return np.concatenate(([H_S], -H_P * unit))[:, None]
    if kind_i == "H":
        return np.concatenate(([H_S], H_P * unit))[None, :]
    block = np.zeros((4, 4))
    block[0, 0] = V_SS
    block[0, 1:] = V_SP * unit
    block[1:, 0] = -V_SP * unit
    block[1:, 1:] = ((V_PP_SIGMA - V_PP_PI) * np.outer(unit, unit)
                     + V_PP_PI * np.eye(3))
    return block


def solve_slab(slab, bonds, available, coordination):
    """Return band energies and mean populations of dangling hybrids."""
    species = slab[0]
    sizes = [len(ONSITE[kind]) for kind in species]
    starts = np.concatenate(([0], np.cumsum(sizes)))
    onsite = np.concatenate([ONSITE[kind] for kind in species])
    occupied = int(round(available / 2))
    assert abs(available - 2 * occupied) < 1e-10
    hybrids = {"As": [], "Ga": []}
    for atom, kind in enumerate(species):
        if kind != "H" and coordination[atom] == 3:
            direction = -sum(b[3] for b in bonds if b[0] == atom)
            direction = direction / np.linalg.norm(direction)
            vector = np.zeros(len(onsite))
            vector[starts[atom]:starts[atom + 1]] = np.concatenate(
                ([0.5], np.sqrt(3) / 2 * direction))
            hybrids[kind].append(vector)
    energies, populations = [], {"As": [], "Ga": []}
    for kx in np.arange(4) / 4:
        for ky in np.arange(4) / 4:
            matrix = np.diag(onsite).astype(complex)
            for i, j, (mx, my), unit in bonds:
                phase = np.exp(2j * np.pi * (kx * mx + ky * my))
                matrix[starts[i]:starts[i + 1],
                       starts[j]:starts[j + 1]] += phase * hopping(
                           species[i], species[j], unit)
            assert np.allclose(matrix, matrix.conj().T)
            levels, states = np.linalg.eigh(matrix)
            energies.append(levels)
            for kind in hybrids:
                for vector in hybrids[kind]:
                    amplitude = vector @ states[:, :occupied]
                    populations[kind].append(
                        2 * np.sum(np.abs(amplitude)**2))
    means = {kind: np.mean(values) if values else np.nan
             for kind, values in populations.items()}
    return np.array(energies), means


def gap_after(energies, electrons):
    """Gap above the given filling, over all sampled wavevectors."""
    filled = int(round(electrons / 2))
    return energies[:, filled].min() - energies[:, filled - 1].max()


# Count real bond networks for many cells and test the general balance.
balanced = []
for n_rows in range(1, 9):
    for dimers in range(n_rows + 1):
        trial = build_slab(n_rows, range(dimers))
        have, need, _, _ = count_electrons(trial, find_bonds(trial))
        assert abs(have - need - (3 * n_rows - 4 * dimers)) < 1e-10
        if abs(have - need) < 1e-10:
            balanced.append((n_rows, dimers))
assert balanced == [(4, 3), (8, 6)]

# Compare the requested surface with another balanced surface and a control.
structures = {
    "three dimers": build_slab(4, [0, 1, 2]),
    "third-layer dimer": build_slab(4, [0, 1], True),
    "complete dimer layer": build_slab(4, [0, 1, 2, 3])}
results = {}
for name, slab in structures.items():
    bonds = find_bonds(slab)
    have, need, dangling, coordination = count_electrons(slab, bonds)
    energies, populations = solve_slab(slab, bonds, have, coordination)
    results[name] = dict(have=have, need=need, dangling=dangling,
                         gap=gap_after(energies, have),
                         ideal_gap=gap_after(energies, need),
                         populations=populations)
for name in ("three dimers", "third-layer dimer"):
    item = results[name]
    assert abs(item["have"] - item["need"]) < 1e-10
    assert item["dangling"] == {"As": 6, "Ga": 4}
    assert item["gap"] > 0.1
    assert item["populations"]["As"] > 1.4
    assert item["populations"]["Ga"] < 0.6
control = results["complete dimer layer"]
assert abs(control["have"] - control["need"] + 4) < 1e-10
assert control["gap"] < 0.05
assert control["ideal_gap"] > 0.1

# Count the upper side of the cut through the first Ga layer.
main_slab = structures["three dimers"]
main_bonds = find_bonds(main_slab)
layers = main_slab[1]
top_as = layers.count(0)
first_ga = layers.count(1)
back_bonds = sum(layers[b[0]] == 0 and layers[b[1]] == 1
                 for b in main_bonds)
dimer_bonds = sum(layers[b[0]] == 0 and layers[b[1]] == 0
                  for b in main_bonds) // 2
coordination = count_electrons(main_slab, main_bonds)[3]
lone_pairs = sum(4 - coordination[i] for i, layer in enumerate(layers)
                 if layer == 0)
single_ga = sum(coordination[i] == 3 for i, layer in enumerate(layers)
                if layer == 1)
as_supply = top_as * VALENCE["As"]
ga_supply = first_ga * 2 * VALENCE["Ga"] / 4
local_need = 2 * (back_bonds + dimer_bonds + lone_pairs)
assert single_ga == 4
assert abs(as_supply + ga_supply - local_need) < 1e-10

# Bulk gap at zero wavevector for the same model parameters.
bulk = np.diag(ONSITE["Ga"] + ONSITE["As"]).astype(float)
for direction in ((1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)):
    block = hopping("Ga", "As", np.array(direction) / np.sqrt(3))
    bulk[:4, 4:] += block
    bulk[4:, :4] += block.T
bulk_levels = np.linalg.eigvalsh(bulk)
bulk_gap = bulk_levels[4] - bulk_levels[3]

# Size doping and temperature effects omitted by the ideal count.
doping_cm3, barrier_ev, relative_permittivity = 1e18, 0.7, 13.0
doping = doping_cm3 * 1e6
permittivity = relative_permittivity * const.epsilon_0
width = np.sqrt(2 * permittivity * barrier_ev / (const.e * doping))
potential_drop = quad(lambda x: const.e * doping * (width - x)
                      / permittivity, 0, width)[0]
assert abs(potential_drop - barrier_ev) < 1e-9
sheet_cm2 = doping * width / 1e4
surface_field = const.e * doping * width / permittivity / 1e8
cell_area = float(np.prod(main_slab[3]))
cells_cm2 = 1e14 / cell_area
doping_per_cell = sheet_cm2 / cells_cm2
missing_per_filled_site = control["need"] - control["have"]
site_fraction = doping_per_cell / missing_per_filled_site
main_gap = results["three dimers"]["gap"]
thermal = {temperature: np.exp(-main_gap * const.e
                              / (2 * const.k * temperature))
           for temperature in (300, 870)}

print("Balanced cells (N, D), N up to 8:", balanced)
print(f"Top As atoms per 2x4 cell: {top_as}")
print(f"First-layer Ga atoms per 2x4 cell: {first_ga}")
print(f"Electrons from top As: {as_supply:.0f}")
print(f"Electrons from Ga to upper side: {ga_supply:.0f}")
print(f"Available on upper side: {as_supply + ga_supply:.0f} electrons")
print(f"Back bonds: {back_bonds}; electrons: {2 * back_bonds}")
print(f"Dimer bonds: {dimer_bonds}; electrons: {2 * dimer_bonds}")
print(f"As lone pairs: {lone_pairs}; electrons: {2 * lone_pairs}")
print(f"Required on upper side: {local_need} electrons")
print(f"Ga atoms with one empty dangling orbital: {single_ga}")
two_slab = build_slab(4, [0, 2])
two_have, two_need, _, _ = count_electrons(two_slab, find_bonds(two_slab))
print(f"Two dimers, no Ga-Ga bonds, balance: "
      f"{two_have - two_need:+.0f} electrons")
print(f"Lattice constant (rough input): {LATTICE:.3f} nm")
print(f"Dimer length (model input): {DIMER_LENGTH:.3f} nm")
print(f"As s, p energies (model input): {ONSITE['As'][:2]} eV")
print(f"Ga s, p energies (model input): {ONSITE['Ga'][:2]} eV")
print(f"Hoppings ss, sp, pp-sigma, pp-pi (model input): "
      f"{V_SS}, {V_SP}, {V_PP_SIGMA}, {V_PP_PI} eV")
print(f"Pseudo-H energy, s and p couplings (model input): "
      f"{ONSITE['H'][0]}, {H_S}, {H_P} eV")
print(f"Model bulk gap at zero wavevector: {bulk_gap:.2f} eV")
for name, item in results.items():
    print(f"{name}: slab electrons available {item['have']:.0f}, "
          f"required {item['need']:.0f}")
    print(f"{name}: band separation at true filling {item['gap']:.2f} eV")
print(f"Complete dimer layer: gap at required filling "
      f"{control['ideal_gap']:.2f} eV")
for name in ("three dimers", "third-layer dimer"):
    values = results[name]["populations"]
    print(f"{name}: mean dangling-hybrid population As "
          f"{values['As']:.2f}, Ga {values['Ga']:.2f} electrons")
print(f"2x4 cell area: {cell_area:.3f} nm2")
print(f"Cell density: {cells_cm2:.2e} cm-2")
print(f"Four-electron miscount per cell: "
      f"{missing_per_filled_site * cells_cm2:.2e} electrons/cm2")
print(f"Doping (rough input): {doping_cm3:.1e} cm-3")
print(f"Surface barrier (rough input): {barrier_ev:.2f} eV")
print(f"Relative permittivity (rough input): {relative_permittivity:.1f}")
print(f"Depletion width: {width * 1e9:.1f} nm")
print(f"Depletion sheet density: {sheet_cm2:.2e} cm-2")
print(f"Depletion electrons per 2x4 cell: {doping_per_cell:.4f}")
print(f"Filled missing-dimer sites needed: {100 * site_fraction:.2f} %")
print(f"Surface field: {surface_field:.3f} MV/cm")
for temperature, factor in thermal.items():
    print(f"Thermal factor exp(-gap/2kT) at {temperature} K: {factor:.2e}")
print("all good")
```

It prints:

```
Balanced cells (N, D), N up to 8: [(4, 3), (8, 6)]
Top As atoms per 2x4 cell: 6
First-layer Ga atoms per 2x4 cell: 8
Electrons from top As: 30
Electrons from Ga to upper side: 12
Available on upper side: 42 electrons
Back bonds: 12; electrons: 24
Dimer bonds: 3; electrons: 6
As lone pairs: 6; electrons: 12
Required on upper side: 42 electrons
Ga atoms with one empty dangling orbital: 4
Two dimers, no Ga-Ga bonds, balance: +4 electrons
Lattice constant (rough input): 0.565 nm
Dimer length (model input): 0.250 nm
As s, p energies (model input): [-8.0, 1.0] eV
Ga s, p energies (model input): [-3.0, 4.0] eV
Hoppings ss, sp, pp-sigma, pp-pi (model input): -1.6, 1.8, 3.0, -0.7 eV
Pseudo-H energy, s and p couplings (model input): -1.2, -2.4, 3.5 eV
Model bulk gap at zero wavevector: 1.48 eV
three dimers: slab electrons available 202, required 202
three dimers: band separation at true filling 0.71 eV
third-layer dimer: slab electrons available 186, required 186
third-layer dimer: band separation at true filling 0.71 eV
complete dimer layer: slab electrons available 212, required 216
complete dimer layer: band separation at true filling -0.07 eV
Complete dimer layer: gap at required filling 1.36 eV
three dimers: mean dangling-hybrid population As 1.68, Ga 0.31 electrons
third-layer dimer: mean dangling-hybrid population As 1.68, Ga 0.31 electrons
2x4 cell area: 1.277 nm2
Cell density: 7.83e+13 cm-2
Four-electron miscount per cell: 3.13e+14 electrons/cm2
Doping (rough input): 1.0e+18 cm-3
Surface barrier (rough input): 0.70 eV
Relative permittivity (rough input): 13.0
Depletion width: 31.7 nm
Depletion sheet density: 3.17e+12 cm-2
Depletion electrons per 2x4 cell: 0.0405
Filled missing-dimer sites needed: 1.01 %
Surface field: 0.441 MV/cm
Thermal factor exp(-gap/2kT) at 300 K: 1.10e-06
Thermal factor exp(-gap/2kT) at 870 K: 8.81e-03
all good
```
